**Roughness and copper leakage through a diffusion barrier**

For local leak \(j(h)\), mean thickness \(h_0\) and thickness variance \(\sigma^2\), slowly varying roughness changes the mean leak by the leading relative amount \(\sigma^2j''(h_0)/(2j(h_0))\), which is \(\sigma^2/h_0^2\) in steady diffusion. The program asserts that the start-up flux series agrees with a discretized diffusion equation and that this flux is convex in thickness on a grid of scaled thicknesses. It also asserts that the remainder beyond the variance term falls as \(\sigma^4\) for a sinusoidal profile. A two-dimensional variational solution is tested against the steady-state bounds and the finite-wavelength formula, and a numerical Laplace inversion against the long-wave limit. For \(h_0=3\) nm and \(\sigma=0.3\) nm, the output shows an excess of 1.015 % in the steady state and 24.9 % after 600 s at \(D=10^{-17}\) cm²/s, both for independent columns. It also shows the variance term failing at 200 s, where it gives 242 % against a full average of 380 %. The remaining lines size lateral flow, pitted roughness, slow release, fast paths and the effect of temperature.

## Numerical check

```python
# RESULT UNDER TEST
# A barrier of thickness h = h0 + delta (mean of delta 0, variance sigma^2)
# leaks more than a uniform one of thickness h0 when the local flux j(h) is
# convex.  For slow variation: <j>/j(h0) = 1 + sigma^2 j''(h0)/(2 j(h0)) + ...
# Steady diffusion, j = D c0/h, gives the relative excess sigma^2/h0^2.
# Symbols: D diffusivity, c0 copper concentration at the copper face,
# t time, Dt their product D*t (nm^2), k = 2 pi / roughness wavelength.
# Fluxes are handled as j/(D c0), in 1/nm, unless stated otherwise.
import numpy as np
import mpmath as mp
from numpy.polynomial import Legendre
from scipy.optimize import brentq
from scipy.special import erfc
from scipy import constants as const

ODD = 2.0 * np.arange(200) + 1.0
THETA = (np.arange(200) + 0.5) * np.pi / 200


def startup_flux(h, Dt):
    """Flux at the sink face of an initially empty barrier."""
    h = np.asarray(h, dtype=float)[..., None]
    return 2 / np.sqrt(np.pi * Dt) * np.exp(-(ODD * h)**2 / (4 * Dt)).sum(-1)


def startup_curvature(h, Dt):
    """Second derivative of the start-up flux with respect to thickness."""
    b = ODD**2 / (2 * Dt)
    terms = (b**2 * h**2 - b) * np.exp(-b * h**2 / 2)
    return 2 / np.sqrt(np.pi * Dt) * terms.sum()


def steady_flux(h):
    return 1 / np.asarray(h, dtype=float)


def sine_mean(flux, h0, sigma):
    """Average over a sinusoidal thickness profile with rms sigma."""
    return np.mean(flux(h0 + np.sqrt(2) * sigma * np.cos(THETA)))


def film_outflow(a, k, q, nx=10, nz=12):
    """Variational solution of laplacian(u) = q^2 u for 0 < z < 1+a cos(kx),
    u = 0 on the flat face, u = 1 on the rough face; mean flux at flat face."""
    th = (np.arange(64) + 0.5) * np.pi / 64
    node, weight = np.polynomial.legendre.leggauss(32)
    zeta, wz = (node + 1) / 2, weight / 2
    h = (1 + a * np.cos(th))[:, None]
    slope = (-a * k * np.sin(th))[:, None]
    one = np.ones((64, 32))
    fields = [(one * zeta, 0 * one, one), (one * (1 - zeta), 0 * one, -one)]
    for n in range(nz):
        bubble = (Legendre.basis(n + 2, domain=[0, 1])
                  - Legendre.basis(n, domain=[0, 1]))
        b, db = bubble(zeta), bubble.deriv()(zeta)
        for m in range(nx):
            c, s = np.cos(m * th), np.sin(m * th)
            fields.append((np.outer(c, b), np.outer(-k * m * s, b),
                           np.outer(c, db)))
    root = np.sqrt(h * wz / 64)
    rows = []
    for value, dx, dz in fields:
        gx = dx - zeta * slope / h * dz
        rows.append(np.concatenate([(root * gx).ravel(),
                                    (root * dz / h).ravel(),
                                    (root * q * value).ravel()]))
    rows = np.array(rows)
    K = rows @ rows.T
    coef = np.linalg.solve(K[2:, 2:], -K[2:, 0])
    return -(K[1, 0] + K[1, 2:] @ coef)


# ---------- test: start-up series against a discretized diffusion equation
N = 400
dx = 1 / N
x = np.arange(1, N) * dx
lap = (np.diag(-2 * np.ones(N - 1)) + np.diag(np.ones(N - 2), 1)
       + np.diag(np.ones(N - 2), -1)) / dx**2
rate, mode = np.linalg.eigh(lap)
for tau in (1 / 15, 0.2, 1.0):
    u = x + mode @ (np.exp(rate * tau) * (mode.T @ (-x)))
    assert abs(u[0] / dx / startup_flux(1.0, tau) - 1) < 1e-3

# ---------- test: start-up flux is convex in thickness at all times
grid, step = np.linspace(0.1, 12, 600), 0.01
second = (startup_flux(grid + step, 1.0) - 2 * startup_flux(grid, 1.0)
          + startup_flux(grid - step, 1.0))
assert np.all(second > 0)
u_arg = np.linspace(np.pi**2 / 2, 60, 2000)
negative_part = 2 * np.exp(-u_arg) * (2 * u_arg**2 - 5 * u_arg + 1)
assert negative_part.max() < 0.37

# ---------- worked example: inputs (illustrative round values)
h0, sigma, wavelength = 3.0, 0.3, 30.0          # nm
D_cm2, c0_cm3, t_early = 1e-17, 1e20, 600.0     # cm2/s, 1/cm3, s
D = D_cm2 * 1e14                                # nm2/s
Dt = D * t_early
amp, k = np.sqrt(2) * sigma, 2 * np.pi / wavelength


def early_flux(h):
    return startup_flux(h, Dt)


# ---------- test: variance term; remainder must fall as sigma^4 (symmetric)
curv_steady = 2 / h0**2
curv_early = startup_curvature(h0, Dt) / early_flux(h0)
for flux, curv in ((steady_flux, curv_steady), (early_flux, curv_early)):
    rest = [sine_mean(flux, h0, s) / flux(h0) - 1 - s**2 * curv / 2
            for s in (0.1, 0.05)]
    assert 14 < rest[0] / rest[1] < 18
simple_curv = (h0 / (2 * Dt))**2 - 1 / (2 * Dt)
assert abs(simple_curv / curv_early - 1) < 1e-3

# ---------- test: steady excess lies between its two elementary bounds
sample = np.random.default_rng(1).uniform(1.0, 4.0, 5000)**1.5
m, v = sample.mean(), sample.var()
gain = m * np.mean(1 / sample) - 1
assert v / (m * sample.max()) < gain < v / (m * sample.min())

# ---------- test: two-dimensional bounds, steep and example roughness
for a, kk in ((0.5, 1.5), (amp / h0, k * h0)):
    h = 1 + a * np.cos(THETA)
    low = np.mean(1 / h)
    high = np.mean((1 + (a * kk * np.sin(THETA))**2 / 3) / h)
    flow = film_outflow(a, kk, 0.0)
    assert abs(flow / film_outflow(a, kk, 0.0, 14, 15) - 1) < 1e-4
    assert 1 < low < flow < high
steady_2d = flow - 1

# ---------- test: finite-wavelength formula against the 2-D solution
for kk, q in ((2.0, 0.0), (0.63, 1.0), (0.63, 4.0), (2.0, 4.0)):
    a, kap = 0.01, np.hypot(kk, q)
    measured = (film_outflow(a, kk, q) / film_outflow(0, kk, q) - 1) / (a*a/2)
    q_coth = q / np.tanh(q) if q > 0 else 1.0
    predicted = q_coth * kap / np.tanh(kap) - q**2 / 2
    assert abs(measured / predicted - 1) < 5e-3


# ---------- lateral flow in the early leak, by numerical Laplace inversion
def early_coefficient(kh):
    def image(p):
        q, kap = mp.sqrt(p), mp.sqrt(p + kh**2)
        bracket = q * mp.coth(q) * kap * mp.coth(kap) - p / 2
        return q / mp.sinh(q) / p * bracket
    return float(mp.invertlaplace(image, Dt / h0**2, method='talbot'))


scale = (sigma / h0)**2 / (h0 * early_flux(h0))
early_long_wave = scale * early_coefficient(0.0)
early_with_slope = scale * early_coefficient(k * h0)
var_steady = sigma**2 * curv_steady / 2
var_early = sigma**2 * curv_early / 2
assert abs(early_long_wave / var_early - 1) < 1e-4

# ---------- full averages and equivalent uniform thickness
mean_steady = sine_mean(steady_flux, h0, sigma)
mean_early = sine_mean(early_flux, h0, sigma)
full_steady = mean_steady * h0 - 1
full_early = mean_early / early_flux(h0) - 1
assert full_steady > 0 and full_early > 0
equiv_steady = 1 / mean_steady
equiv_early = brentq(lambda h: early_flux(h) - mean_early, 2.0, 3.0)

# ---------- pitted roughness: same mean and variance, skewness -1
p_thin = (1 - 1 / np.sqrt(5)) / 2
pits = h0 + sigma * np.array([-np.sqrt((1 - p_thin) / p_thin),
                              np.sqrt(p_thin / (1 - p_thin))])
prob = np.array([p_thin, 1 - p_thin])
dev = pits - h0
assert abs(prob @ dev) < 1e-12 and abs(prob @ dev**2 / sigma**2 - 1) < 1e-12
assert abs(prob @ dev**3 / sigma**3 + 1) < 1e-12
pit_steady = prob @ steady_flux(pits) * h0 - 1
pit_early = prob @ early_flux(pits) / early_flux(h0) - 1

# ---------- slow release at the far face: release speed = D / L
L = 1.0                                         # nm


def release_flux(h):
    """Solve flux*h + c_face = 1 and flux*L - c_face = 0 for the flux."""
    return np.array([np.linalg.solve([[hh, 1.0], [L, -1.0]], [1.0, 0.0])[0]
                     for hh in np.atleast_1d(h)])


release_excess = sine_mean(release_flux, h0, sigma) / release_flux(h0)[0] - 1
assert abs(release_excess / (sigma / (h0 + L))**2 - 1) < 0.02

# ---------- fast paths: area share whose extra leak equals that of roughness
speed = 100.0
share_steady = full_steady / (speed - 1)
fast_ratio = speed * startup_flux(h0, speed * Dt) / early_flux(h0)
share_early = full_early / (fast_ratio - 1)

# ---------- temperature of use
E_act, T_anneal, T_use = 1.0, 673.15, 373.15    # eV, K, K
kB = const.k / const.e
slowdown = np.exp(E_act / kB * (1 / T_use - 1 / T_anneal))
years = t_early * slowdown / const.Julian_year


# ---------- concave case: same medium continues beyond depth h
def open_flux(h, Dt_):
    d = 1e-4
    w = 2 * np.sqrt(Dt_)
    return (erfc((h - d) / w) - erfc((h + d) / w)) / (2 * d)


t_late = 1e4
open_late = (sine_mean(lambda h: open_flux(h, D * t_late), h0, sigma)
             / open_flux(h0, D * t_late) - 1)
open_early = (sine_mean(lambda h: open_flux(h, Dt), h0, sigma)
              / open_flux(h0, Dt) - 1)
assert h0**2 < 2 * D * t_late and open_late < 0 < open_early

# ---------- printed numbers
to_cm2 = D_cm2 * c0_cm3 * 1e7                   # (1/nm) -> 1/(cm2 s)
print(f"mean thickness h0 = {h0:.1f} nm, rms roughness = {sigma:.1f} nm")
print(f"sine amplitude = {amp:.3f} nm, wavelength = {wavelength:.0f} nm")
print(f"thinnest, thickest = {h0-amp:.3f}, {h0+amp:.3f} nm")
print(f"D = {D_cm2:.0e} cm2/s, c0 = {c0_cm3:.0e} 1/cm3")
print(f"early time = {t_early:.0f} s, D*t = {Dt:.2f} nm2")
print(f"steady leak, uniform = {to_cm2/h0:.4e} 1/(cm2 s)")
print(f"steady leak, rough = {to_cm2*mean_steady:.4e} 1/(cm2 s)")
print(f"early leak, uniform = {to_cm2*early_flux(h0):.4e} 1/(cm2 s)")
print(f"early leak, rough = {to_cm2*mean_early:.4e} 1/(cm2 s)")
for name, flux in (("steady", steady_flux), ("early", early_flux)):
    up = flux(h0 - sigma) / flux(h0) - 1
    down = 1 - flux(h0 + sigma) / flux(h0)
    print(f"{name}: gain at h0-sigma = {100*up:.2f} %, "
          f"loss at h0+sigma = {100*down:.2f} %")
print(f"steady excess: variance term = {100*var_steady:.3f} %, "
      f"full average = {100*full_steady:.3f} %")
print(f"early j''/j = {curv_early:.3f} 1/nm2")
print(f"early expansion parameter sigma*h0/(2Dt) = {sigma*h0/(2*Dt):.3f}")
print(f"early excess: variance term = {100*var_early:.2f} %, "
      f"full average = {100*full_early:.2f} %")
print(f"equivalent uniform thickness: steady = {equiv_steady:.3f} nm, "
      f"early = {equiv_early:.3f} nm")
print("time (s) | uniform leak/steady | variance excess % | full excess %")
for t in (200.0, 600.0, 2000.0, 6000.0):
    base = startup_flux(h0, D * t)
    var_t = sigma**2 * startup_curvature(h0, D * t) / (2 * base)
    full_t = sine_mean(lambda h: startup_flux(h, D * t), h0, sigma) / base - 1
    print(f"{t:6.0f} | {base*h0:.5f} | {100*var_t:.2f} | {100*full_t:.2f}")
print(f"k*h0 = {k*h0:.4f}, rms slope = {k*sigma:.4f}")
print(f"steady excess with lateral flow (2-D) = {100*steady_2d:.3f} %")
print(f"early variance term with lateral flow = {100*early_with_slope:.2f} %")
print(f"pitted, skewness -1: thin area share = {100*p_thin:.1f} %, "
      f"thin spots = {pits[0]:.3f} nm")
print(f"pitted column excess: steady = {100*pit_steady:.3f} %, "
      f"early = {100*pit_early:.2f} %")
print(f"slow release, D/speed = {L:.1f} nm: steady column excess = "
      f"{100*release_excess:.3f} %")
print(f"fast paths, diffusivity ratio = {speed:.0f}")
print(f"area share matching roughness: steady = {100*share_steady:.4f} %, "
      f"early = {100*share_early:.4f} %")
print(f"activation energy = {E_act:.1f} eV, T = {T_anneal:.2f} K "
      f"and {T_use:.2f} K")
print(f"slowdown of D = {slowdown:.2e}, early time becomes {years:.1f} years")
print(f"continuing medium: column excess at {t_early:.0f} s = {100*open_early:.2f} %,"
      f" at {t_late:.0f} s = {100*open_late:.3f} %")
print(f"largest negative curvature part = {negative_part.max():.3f}")
print("checks complete")
```

Running it gives:

```
mean thickness h0 = 3.0 nm, rms roughness = 0.3 nm
sine amplitude = 0.424 nm, wavelength = 30 nm
thinnest, thickest = 2.576, 3.424 nm
D = 1e-17 cm2/s, c0 = 1e+20 1/cm3
early time = 600 s, D*t = 0.60 nm2
steady leak, uniform = 3.3333e+09 1/(cm2 s)
steady leak, rough = 3.3672e+09 1/(cm2 s)
early leak, uniform = 3.4259e+08 1/(cm2 s)
early leak, rough = 4.2776e+08 1/(cm2 s)
steady: gain at h0-sigma = 11.11 %, loss at h0+sigma = 9.09 %
early: gain at h0-sigma = 103.91 %, loss at h0+sigma = 54.50 %
steady excess: variance term = 1.000 %, full average = 1.015 %
early j''/j = 5.417 1/nm2
early expansion parameter sigma*h0/(2Dt) = 0.750
early excess: variance term = 24.38 %, full average = 24.86 %
equivalent uniform thickness: steady = 2.970 nm, early = 2.910 nm
time (s) | uniform leak/steady | variance excess % | full excess %
   200 | 0.00010 | 241.87 | 380.20
   600 | 0.10278 | 24.38 | 24.86
  2000 | 0.77720 | 1.43 | 1.42
  6000 | 0.99722 | 0.85 | 0.87
k*h0 = 0.6283, rms slope = 0.0628
steady excess with lateral flow (2-D) = 1.144 %
early variance term with lateral flow = 24.57 %
pitted, skewness -1: thin area share = 27.6 %, thin spots = 2.515 nm
pitted column excess: steady = 1.124 %, early = 29.19 %
slow release, D/speed = 1.0 nm: steady column excess = 0.567 %
fast paths, diffusivity ratio = 100
area share matching roughness: steady = 0.0103 %, early = 0.0256 %
activation energy = 1.0 eV, T = 673.15 K and 373.15 K
slowdown of D = 1.05e+06, early time becomes 19.9 years
continuing medium: column excess at 600 s = 24.86 %, at 10000 s = -0.124 %
largest negative curvature part = 0.360
checks complete
```
